**PAW density and electron count: three-term formula, remainder and a hydrogen example**

For \(\psi_n=\tilde\psi_n+\sum_i(\phi_i-\tilde\phi_i)\langle p_i|\tilde\psi_n\rangle\), with occupations \(f_n\), occupancy matrix \(\rho_{ij}=\sum_nf_n\langle\tilde\psi_n|p_i\rangle\langle p_j|\tilde\psi_n\rangle\) and \(q_{ij}=\langle\phi_i|\phi_j\rangle-\langle\tilde\phi_i|\tilde\phi_j\rangle\) over the sphere, the density is \(n=\tilde n+n^1-\tilde n^1+R\) and the electron number is \(\int\tilde n+\sum\rho_{ij}q_{ij}+\int R\). Here \(\tilde n=\sum f_n|\tilde\psi_n|^2\), \(n^1=\sum\rho_{ij}\phi_i^*\phi_j\), \(\tilde n^1=\sum\rho_{ij}\tilde\phi_i^*\tilde\phi_j\), and \(R=0\) for complete partial waves in disjoint spheres. On a two-centre grid model with random complex data the program asserts the identity with its remainder, the failure of the three-term form for incomplete sets, overlapping spheres and transposed \(\rho\), the operator form of the count with \(S=1+\sum|p_i\rangle q_{ij}\langle p_j|\), and the formula for \(T^\dagger T-S\). It also asserts that \(\rho\) is Hermitian, positive semidefinite and invariant under unitary mixing of equally occupied orbitals but not of unequally occupied ones, and that only \(\mathrm{Re}\,\rho\) matters for real waves. For hydrogen with \(f=0.6\) in 1s, \(f=0.4\) in \((2s+2p_0)/\sqrt2\) and \(r_c=0.8\) Å, it asserts the identity against the exact density, a vanishing remainder for s waves at the 1s and 2s energies, and a fall of \(\int|R|\) by more than a factor of three per added s wave. The output for two s waves and one p wave shows \(\int\tilde n=0.9531831\), \(\sum\rho_{ij}q_{ij}=0.0468172\) and \(\int R=-3.6\times10^{-7}\) electrons, and \(\int|R|\) falls from \(1.1\times10^{-4}\) to \(9.6\times10^{-7}\) to \(1.3\times10^{-8}\) electrons for one, two and three s waves.

## Numerical check

```python
# PAW density and electron count (atomic units inside, eV and angstrom printed).
# psi = psit + sum_i (phi_i - phit_i) c_i, c_i = <p_i|psit>, <p_i|phit_j> = delta_ij.
# rho_ij = sum_n f_n <psit_n|p_i><p_j|psit_n>,  q_ij = <phi_i|phi_j> - <phit_i|phit_j>
# nt = sum f|psit|^2, n1 = sum rho_ij phi_i* phi_j, nt1 = sum rho_ij phit_i* phit_j.
# Claim: n = nt + sum_a (n1 - nt1) + R,  N = int nt + sum rho_ij q_ij + int R,
# R = sum f [sum_a 2Re D_a*(psit - psit1_a) + sum_{a!=b} D_a* D_b], D = psi1 - psit1,
# R = 0 for complete partial waves and disjoint spheres; S = 1 + sum |p_i>q_ij<p_j|.
import numpy as np
from numpy.polynomial import Polynomial as Poly
from numpy.polynomial.legendre import leggauss
from scipy.constants import physical_constants as pc
from scipy.special import gammainc, j1

HA = pc['Hartree energy in eV'][0]
BOHR = pc['Bohr radius'][0] * 1e10

# ---------- two-centre grid model with random complex data ----------
rng = np.random.default_rng(7)
NP = 16
def crand(*s):
    return rng.normal(size=s) + 1j * rng.normal(size=s)

def make_atom(points, m, real=False):
    phi, phit = np.zeros((NP, m), complex), np.zeros((NP, m), complex)
    phi[points], phit[points] = crand(len(points), m), crand(len(points), m)
    if real:
        phi, phit = phi.real + 0j, phit.real + 0j
    w = phit * rng.uniform(0.5, 1.5, NP)[:, None]
    return phi, phit, w @ np.linalg.inv(phit.conj().T @ w)

def occupancy(p, psit, f):
    m = p.shape[1]
    return np.array([[sum(f[n] * np.vdot(psit[:, n], p[:, i]) * np.vdot(p[:, j], psit[:, n])
                          for n in range(len(f))) for j in range(m)] for i in range(m)])

def one_centre(rho, u):
    return np.einsum('ij,xi,xj->x', rho, u.conj(), u).real

def analyse(atoms, psit, f, modify=lambda r: r):
    T, S = np.eye(NP, dtype=complex), np.eye(NP, dtype=complex)
    paw = (abs(psit)**2) @ f
    count = paw.sum()
    rem, gap, deltas = np.zeros(NP), np.zeros((NP, NP), complex), []
    for phi, phit, p in atoms:
        T = T + (phi - phit) @ p.conj().T
        q = phi.conj().T @ phi - phit.conj().T @ phit
        S = S + p @ q @ p.conj().T
        rho = modify(occupancy(p, psit, f))
        paw = paw + one_centre(rho, phi) - one_centre(rho, phit)
        count += np.sum(rho * q).real
        c = p.conj().T @ psit
        d = (phi - phit) @ c
        deltas.append(d)
        rem += (2 * (d.conj() * (psit - phit @ c)).real) @ f
        x = p @ (phi - phit).conj().T @ (np.eye(NP) - phit @ p.conj().T)
        gap += x + x.conj().T
    rem += (2 * (deltas[0].conj() * deltas[1]).real) @ f
    return (abs(T @ psit)**2) @ f, paw, rem, count, T, S, gap

fm = np.array([1.0, 1.0, 0.3])
psm = crand(NP, 3)
A_pts, B_far, B_near = [1, 2, 3, 4], [8, 9, 10, 11], [3, 4, 5, 6]
cases = {'complete, disjoint': [make_atom(A_pts, 4), make_atom(B_far, 4)],
         'incomplete, disjoint': [make_atom(A_pts, 2), make_atom(B_far, 2)],
         'complete, overlapping': [make_atom(A_pts, 4), make_atom(B_near, 4)]}
model_err = {}
for name, atoms in cases.items():
    n, paw, rem, count, T, S, gap = analyse(atoms, psm, fm)
    sc = n.max()
    assert abs(n - paw - rem).max() < 1e-9 * sc
    assert abs(n.sum() - count - rem.sum()) < 1e-9 * sc
    s_exp = sum(fm[k] * np.vdot(psm[:, k], S @ psm[:, k]).real for k in range(3))
    assert abs(s_exp - count) < 1e-9 * sc
    if 'disjoint' in name:
        TT = T.conj().T @ T
        assert abs(TT - S - gap).max() < 1e-9 * abs(TT).max()
    model_err[name] = abs(n - paw).max() / sc
assert model_err['complete, disjoint'] < 1e-9
assert model_err['incomplete, disjoint'] > 1e-3 and model_err['complete, overlapping'] > 1e-3
good = cases['complete, disjoint']
n, paw, _, _, T, S, _ = analyse(good, psm, fm, modify=lambda r: r.T)
model_err['complete, rho transposed'] = abs(n - paw).max() / n.max()
assert model_err['complete, rho transposed'] > 1e-3
assert abs(T.conj().T @ T - S).max() < 1e-9 * abs(S).max()
rho = occupancy(good[0][2], psm, fm)
assert abs(one_centre(rho, good[0][0]) - n)[A_pts].max() < 1e-9 * n.max()
assert abs(one_centre(rho, good[0][1]) - (abs(psm)**2) @ fm)[A_pts].max() < 1e-9 * n.max()
assert abs(rho - rho.conj().T).max() < 1e-10 * abs(rho).max()
assert np.linalg.eigvalsh(rho).min() > -1e-10 * abs(rho).max()
U = np.linalg.qr(crand(2, 2))[0]
mixed = psm.copy(); mixed[:, :2] = psm[:, :2] @ U
assert abs(occupancy(good[0][2], mixed, fm) - rho).max() < 1e-10 * abs(rho).max()
mixed = psm.copy(); mixed[:, 1:] = psm[:, 1:] @ U
assert abs(occupancy(good[0][2], mixed, fm) - rho).max() > 1e-3 * abs(rho).max()
real_atoms = [make_atom(A_pts, 4, True), make_atom(B_far, 4, True)]
n, paw = analyse(real_atoms, psm, fm, modify=lambda r: r.real)[:2]
assert abs(n - paw).max() < 1e-8 * n.max()
ev, vec = np.linalg.eigh(S)
ps_norm = (vec / np.sqrt(ev)) @ vec.conj().T @ np.linalg.qr(psm)[0]
n, _, _, count = analyse(good, ps_norm, fm)[:4]
assert abs(n.sum() - fm.sum()) < 1e-8 and abs(count - fm.sum()) < 1e-8

# ---------- hydrogen atom: f = 0.6 in 1s, 0.4 in (2s + 2p0)/sqrt2 ----------
rc = 0.8 / BOHR
f = np.array([0.6, 0.4])
E1, E2, E3 = -0.5, -0.125, 10.0 / HA
x = Poly([0.0, 1.0])
shape = Poly([1.0, 0.0, -1.0 / rc**2])**2

def series(l, E, terms=40):
    a = np.zeros(terms); a[0] = 1.0; a[1] = -1.0 / (l + 1)
    for k in range(2, terms):
        a[k] = (-2 * a[k - 1] - 2 * E * a[k - 2]) / (k * (k + 2 * l + 1))
    return Poly(a)

rt = np.linspace(0.05, rc, 9)
assert abs(series(0, E1)(rt) - np.exp(-rt)).max() < 1e-12
assert abs(series(1, E2)(rt) - np.exp(-rt / 2)).max() < 1e-12
assert abs(series(0, 0.0)(rt) - j1(np.sqrt(8 * rt)) / np.sqrt(2 * rt)).max() < 1e-12

def radial_int(P, l):
    return float((P * x**(2 * l + 2)).integ()(rc))

def value(P, l, r, mu):
    return P(r) * (1.0 if l == 0 else np.sqrt(3.0) * r * mu) / np.sqrt(4 * np.pi) + 0 * mu

def orbitals(r, mu):
    s1 = np.exp(-r) / np.sqrt(np.pi) + 0 * mu
    s2 = (2 - r) * np.exp(-r / 2) / np.sqrt(32 * np.pi)
    p2 = r * mu * np.exp(-r / 2) / np.sqrt(32 * np.pi)
    return np.array([s1, (s2 + p2) / np.sqrt(2)])

def grid(a, b):
    t, w = leggauss(60); m, wm = leggauss(8)
    r = 0.5 * (b - a) * t + 0.5 * (a + b)
    return r[:, None], m[None, :], np.outer(0.5 * (b - a) * w * r**2, 2 * np.pi * wm)

r_in, mu, w_in = grid(0.0, rc)
charge_out = 0.0
for a, b in [(rc, 10.0), (10.0, 30.0), (30.0, 70.0)]:
    r_o, m_o, w_o = grid(a, b)
    charge_out += np.einsum('n,nab,ab->', f, orbitals(r_o, m_o)**2, w_o)
P = lambda k, z: gammainc(k, z)
sphere_exact = f[0] * P(3, 2 * rc) + f[1] * 0.5 * (P(3, rc) - 3 * P(4, rc) + 4 * P(5, rc))
assert abs(charge_out + sphere_exact - 1) < 1e-11

def run(waves):
    ls = [l for l, _ in waves]; m = len(ls)
    F, G = [], []
    for l, E in waves:
        u = series(l, E); u = u / np.sqrt(radial_int(u * u, l))
        basis = [x**(2 * k) for k in range(4)]
        mat = np.array([[b.deriv(d)(rc) for b in basis] for d in range(4)])
        co = np.linalg.solve(mat, np.array([u.deriv(d)(rc) for d in range(4)]))
        F.append(u); G.append(Poly([co[0], 0, co[1], 0, co[2], 0, co[3]]))
    blk = lambda fn: np.array([[fn(i, j) if ls[i] == ls[j] else 0.0 for j in range(m)] for i in range(m)])
    Minv = np.linalg.inv(blk(lambda i, j: radial_int(shape * G[i] * G[j], ls[i])))
    q = blk(lambda i, j: radial_int(F[i] * F[j] - G[i] * G[j], ls[i]))
    ov = blk(lambda i, j: radial_int(F[i] * F[j], ls[i]))
    H = []
    for i in range(m):
        h = Poly([0.0])
        for j in range(m):
            if ls[j] == ls[i]:
                h = h + shape * G[j] * float(Minv[i, j])
        H.append(h)
    ev3 = lambda L, r, u: np.array([value(L[i], ls[i], r, u) for i in range(m)])
    dot = lambda a, b: np.einsum('iab,jab,ab->ij', a, b, w_in)
    phi, phit, p, psi = ev3(F, r_in, mu), ev3(G, r_in, mu), ev3(H, r_in, mu), orbitals(r_in, mu)
    assert abs(dot(p, phit) - np.eye(m)).max() < 1e-7
    assert abs(dot(phi, phi) - dot(phit, phit) - q).max() < 1e-11
    c0 = np.linalg.solve(dot(p, phi), dot(p, psi))
    c = dot(p, psi - np.einsum('in,iab->nab', c0, phi - phit))
    assert abs(c - c0).max() < 1e-7
    rho = np.einsum('n,in,jn->ij', f, c, c)
    def terms(r, u):
        a, b, s = ev3(F, r, u), ev3(G, r, u), orbitals(r, u)
        d = np.einsum('in,iab->nab', c0, a - b)
        st = s - d
        R = np.einsum('n,nab->ab', f, 2 * d * (st - np.einsum('in,iab->nab', c, b)))
        pair = np.einsum('ij,iab,jab->ijab', rho, a, a), np.einsum('ij,iab,jab->ijab', rho, b, b)
        mask = np.array([[float(li != lj) for lj in ls] for li in ls])
        sp = np.einsum('ij,ijab->ab', mask, pair[0] - pair[1])
        return (np.einsum('n,nab->ab', f, s**2), np.einsum('n,nab->ab', f, st**2),
                pair[0].sum((0, 1)), pair[1].sum((0, 1)), R, sp)
    n, nt, n1, nt1, R, sp = terms(r_in, mu)
    assert abs(n - (nt + n1 - nt1) - R).max() < 1e-7
    int_nt = (nt * w_in).sum() + charge_out
    aug = (rho * q).sum()
    assert abs(1 - int_nt - aug - (R * w_in).sum()) < 1e-8
    assert abs((sp * w_in).sum()) < 1e-12 and abs(sp).max() > 1e-6
    return dict(c=c, rho=rho, q=q, int_nt=int_nt, aug=aug, err=1 - int_nt - aug,
                l1=(abs(n - nt - n1 + nt1) * w_in).sum(), sph=(rho * ov).sum(), terms=terms,
                o=[(value(F[i], 0, 0.0, 0.0), value(G[i], 0, 0.0, 0.0)) for i in range(m) if ls[i] == 0])

one = run([(0, E1), (1, E2)])
two = run([(0, E1), (0, 0.0), (1, E2)])
three = run([(0, E1), (0, 0.0), (0, E3), (1, E2)])
exact = run([(0, E1), (0, E2), (1, E2)])
assert exact['l1'] < 1e-9 and abs(exact['err']) < 1e-9 and abs(exact['sph'] - sphere_exact) < 1e-9
assert abs(one['err']) > 1e-6 and three['l1'] > 1e-12
assert one['l1'] > 3 * two['l1'] and two['l1'] > 3 * three['l1']
assert abs(np.trace(two['rho']) - sphere_exact) > 1e-3

print('Grid model, max|n - (nt+n1-nt1)|/max n (dimensionless):')
for k, v in model_err.items():
    print(f'  {k}: {v:.1e}')
print(f'Hartree = {HA:.4f} eV, bohr = {BOHR:.6f} angstrom')
print(f'r_c = {rc*BOHR:.2f} angstrom; f = {f[0]}, {f[1]} electrons')
print(f'wave energies: s1 {E1*HA:.4f} eV, s2 {0.0:.1f} eV, p {E2*HA:.4f} eV, s3 {E3*HA:.1f} eV')
for i, (a, b) in enumerate(two['o']):
    print(f'at r=0, s{i+1}: phi = {a/BOHR**1.5:.4f}, phit = {b/BOHR**1.5:.4f} angstrom^-3/2')
row = lambda v: '  '.join(f'{z+0.0:10.6f}' for z in np.round(v, 6))
print('c (dimensionless, order s1 s2 p):')
print('  1s      ', row(two['c'][:, 0])); print('  2s+2p0  ', row(two['c'][:, 1]))
for key in ('rho', 'q'):
    print(f'{key} (dimensionless, order s1 s2 p):')
    for v in two[key]:
        print('  ', row(v))
print('densities in angstrom^-3:')
for lab, z, u in [('z=0', 0.0, 1.0), ('z=+0.4 A', 0.4, 1.0), ('z=-0.4 A', 0.4, -1.0)]:
    t = [float(v[0, 0]) / BOHR**3 for v in two['terms'](np.array([[z / BOHR]]), np.array([[u]]))]
    print(f'  {lab}: nt {t[1]:.6f}  n1 {t[2]:.6f}  nt1 {t[3]:.6f}')
    print(f'    nt+n1-nt1 {t[1]+t[2]-t[3]:.6f}  exact {t[0]:.6f}  R {t[4]:.2e}  s-p part {t[5]:.2e}')
    if z == 0.0:
        print(f'    exact n(0) = {t[0]*BOHR**3:.6f} bohr^-3')
rq = two['rho'] * two['q']
print(f'rho q terms: s1s1 {rq[0,0]:.6f}, 2*s1s2 {2*rq[0,1]:.6f}, s2s2 {rq[1,1]:.6f}, pp {rq[2,2]:.2e} electrons')
print(f'charge outside sphere = {charge_out:.6f} electrons')
print(f"int nt inside sphere = {two['int_nt']-charge_out:.6f} electrons")
print(f"int nt = {two['int_nt']:.7f}, sum rho q = {two['aug']:.7f} electrons")
print(f"int nt + sum rho q = {two['int_nt']+two['aug']:.7f} electrons")
print(f"sphere charge: sum rho<phi|phi> {two['sph']:.6f}, exact {sphere_exact:.6f} electrons")
print(f"trace rho = {np.trace(two['rho']):.6f} (dimensionless)")
for lab, d in [('1 s wave', one), ('2 s waves', two), ('3 s waves', three), ('s at 1s,2s', exact)]:
    print(f"{lab}: int R = {d['err']:.2e}, int |R| = {d['l1']:.2e} electrons")
print(f"s at 1s,2s: int nt = {exact['int_nt']:.7f}, sum rho q = {exact['aug']:.7f} electrons")
print('finished without a failed check')
```

Printed output:

```
Grid model, max|n - (nt+n1-nt1)|/max n (dimensionless):
  complete, disjoint: 1.4e-15
  incomplete, disjoint: 1.5e-01
  complete, overlapping: 2.3e-01
  complete, rho transposed: 7.5e-01
Hartree = 27.2114 eV, bohr = 0.529177 angstrom
r_c = 0.80 angstrom; f = 0.6, 0.4 electrons
wave energies: s1 -13.6057 eV, s2 0.0 eV, p -3.4014 eV, s3 10.0 eV
at r=0, s1: phi = 1.9210, phit = 1.0759 angstrom^-3/2
at r=0, s2: phi = 2.4526, phit = 1.3229 angstrom^-3/2
c (dimensionless, order s1 s2 p):
  1s         0.762934    0.000000    0.000000
  2s+2p0     0.044540    0.114650    0.097816
rho (dimensionless, order s1 s2 p):
     0.350034    0.002043    0.001743
     0.002043    0.005258    0.004486
     0.001743    0.004486    0.003827
q (dimensionless, order s1 s2 p):
     0.128553    0.164760    0.000000
     0.164760    0.209237    0.000000
     0.000000    0.000000    0.012022
densities in angstrom^-3:
  z=0: nt 0.420177  n1 1.342641  nt1 0.420233
    nt+n1-nt1 1.342585  exact 1.342538  R -4.66e-05  s-p part 0.00e+00
    exact n(0) = 0.198944 bohr^-3
  z=+0.4 A: nt 0.263706  n1 0.309413  nt1 0.263692
    nt+n1-nt1 0.309427  exact 0.309428  R 1.04e-06  s-p part 1.42e-03
  z=-0.4 A: nt 0.242835  n1 0.285709  nt1 0.242832
    nt+n1-nt1 0.285712  exact 0.285713  R 6.98e-07  s-p part -1.42e-03
rho q terms: s1s1 0.044998, 2*s1s2 0.000673, s2s2 0.001100, pp 4.60e-05 electrons
charge outside sphere = 0.636905 electrons
int nt inside sphere = 0.316278 electrons
int nt = 0.9531831, sum rho q = 0.0468172 electrons
int nt + sum rho q = 1.0000004 electrons
sphere charge: sum rho<phi|phi> 0.363107, exact 0.363095 electrons
trace rho = 0.359119 (dimensionless)
1 s wave: int R = 7.68e-05, int |R| = 1.08e-04 electrons
2 s waves: int R = -3.60e-07, int |R| = 9.57e-07 electrons
3 s waves: int R = 2.86e-09, int |R| = 1.33e-08 electrons
s at 1s,2s: int R = -8.03e-15, int |R| = 4.34e-15 electrons
s at 1s,2s: int nt = 0.9531896, sum rho q = 0.0468104 electrons
finished without a failed check
```
